# Mean logarithmic phonon transmission through layers with random phases: test program

```python
# Result under test: for N lossless interfaces of equal energy transmission tau,
# separated by layers with independent uniform round-trip phases,
#     mean(ln T_N) = N ln(tau),
#     var(ln T_N) = 2 sum_{n=1}^{N-1} mean(Li2(rho*(1-T_n))), rho = 1-tau.
# T_n: energy transmission of the first n interfaces; Li2: dilogarithm.
# Units: nm, THz, km/s, g/cm3; impedance = density*speed in MRayl.
# T is found from continuity of velocity and stress (transfer matrices).
import numpy as np
from scipy.special import spence
from scipy.constants import h, k

rng = np.random.default_rng(12345)


def dilog(x):
    return spence(1.0 - x)


def transmission(phases, impedances):
    """One-way layer phases; impedances include both outer media."""
    velocity = 1.0 + 0j
    force = impedances[-1] + 0j
    for phase, z in zip(phases[::-1], impedances[1:-1][::-1]):
        c, s = np.cos(phase), np.sin(phase)
        velocity, force = (c * velocity - 1j * s * force / z,
                           c * force - 1j * z * s * velocity)
    z_in, z_out = impedances[0], impedances[-1]
    return 4 * z_out / z_in / np.abs(velocity + force / z_in)**2


# Rough typical values for silicon and molybdenum films
density_si, speed_si = 2.3, 8.0
density_mo, speed_mo = 10.0, 6.4
z_si, z_mo = density_si * speed_si, density_mo * speed_mo
frequency, n_int, d_min = 0.25, 20, 5.0


def media(n):
    return [z_si if j % 2 == 0 else z_mo for j in range(n + 1)]


r = (z_si - z_mo) / (z_si + z_mo)
rho = r**2
tau = 1 - rho
assert abs(transmission([], media(1)) - tau) < 1e-12

# Logarithmic average and its variance on the unit circle
angle = 2 * np.pi * np.arange(4096) / 4096
for z in (0.3, 0.9):
    log_factor = np.log(np.abs(1 - z * np.exp(1j * angle))**2)
    assert abs(log_factor.mean()) < 1e-10
    assert abs(log_factor.var() - 2 * dilog(z**2)) < 1e-8

# Full phase grid for four interfaces: mean, variance and loss laws
m = 48
one_way = np.pi * np.arange(m) / m
grid = [g.ravel() for g in np.meshgrid(one_way, one_way, one_way)]
log_t4 = np.log(transmission(grid, media(4)))
grid_mean = log_t4.mean()
assert abs(grid_mean - 4 * np.log(tau)) < 1e-9
var_law = 2 * sum(np.mean(dilog(rho * (1 - transmission(grid[:n - 1], media(n)))))
                  for n in (1, 2, 3))
assert abs(log_t4.var() - var_law) < 1e-7
loss = 0.3
lossy_grid = [g + 0.5j * loss for g in grid]
lossy_mean = np.log(transmission(lossy_grid, media(4))).mean()
assert abs(lossy_mean - 4 * np.log(tau) + 3 * loss) < 1e-9

# Random thicknesses covering exactly half a wavelength in each material
speeds = np.array([speed_mo if j % 2 == 0 else speed_si for j in range(n_int - 1)])
half_waves = speeds / (2 * frequency)
samples = 200000
thick = d_min + half_waves[:, None] * rng.random((n_int - 1, samples))
phases = 2 * np.pi * frequency * thick / speeds[:, None]
t_random = transmission(phases, media(n_int))
log_t = np.log(t_random)
log_theory = n_int * np.log(tau)
log_error = log_t.std() / np.sqrt(samples)
assert abs(log_t.mean() - log_theory) < 5 * log_error
std_bound = np.sqrt(2 * (n_int - 1) * dilog(rho))
assert log_t.std() < std_bound
assert abs(np.median(log_t) - log_theory) < std_bound

# Echo recursion against transfer matrices on the same random stacks
few = phases[:, :500]
z_list = media(n_int)
back = -r * np.ones(500, dtype=complex)
t_echo = tau * np.ones(500)
for j in range(1, n_int):
    r_next = (z_list[j] - z_list[j + 1]) / (z_list[j] + z_list[j + 1])
    turn = np.exp(2j * few[j - 1])
    denominator = 1 - r_next * back * turn
    t_echo = t_echo * tau / np.abs(denominator)**2
    back = (-r_next + turn * back) / denominator
assert np.allclose(t_echo, t_random[:500], rtol=1e-7, atol=0)
assert np.allclose(np.abs(back)**2, 1 - t_echo, atol=1e-9)

# Long stacks: variance gained per interface
variances = []
for n in (30, 60):
    ph = np.pi * rng.random((n - 1, 100000))
    variances.append(np.log(transmission(ph, media(n))).var())
var_slope = (variances[1] - variances[0]) / 30
# five per cent covers the sampling error of two variances
assert abs(var_slope / (2 * dilog(rho)) - 1) < 0.05

# One common uniform phase: same mean logarithm, no concentration
common = np.pi * np.arange(2**17) / 2**17
t_common = transmission([common] * (n_int - 1), media(n_int))
log_common = np.log(t_common)
assert abs(log_common.mean() - log_theory) < 1e-7
assert np.median(log_common) > -2

# Arithmetic mean and ray-intensity balance
size = n_int + 1
matrix, source = np.zeros((2 * size, 2 * size)), np.zeros(2 * size)
matrix[0, 0], source[0] = 1, 1
matrix[1, 2 * size - 1] = 1
for j in range(n_int):
    row = 2 + 2 * j
    matrix[row, [j + 1, j, size + j + 1]] = [1, -tau, -rho]
    matrix[row + 1, [size + j, j, size + j + 1]] = [1, -rho, -tau]
t_ray = np.linalg.solve(matrix, source)[n_int]
assert abs(t_ray - 1 / (1 + n_int * rho / tau)) < 1e-10
t_two = transmission([one_way], media(2)).mean()
assert abs(t_two - 1 / (1 + 2 * rho / tau)) < 1e-10
mean_t = t_random.mean()
mean_t_error = t_random.std() / np.sqrt(samples)
assert np.exp(log_theory) < mean_t - 5 * mean_t_error
assert mean_t + 5 * mean_t_error < t_ray

# Neglected effects, sized for this stack
free_path = 1000.0
mean_total = np.sum(d_min + half_waves / 2)
log_lossy = np.log(transmission(phases + 0.5j * thick / free_path, media(n_int)))
loss_shift = (log_lossy - log_t).mean()
loss_law = -mean_total / free_path
# thickness sets both phase and loss: correction of order rho/(q*free_path) per layer
assert abs(loss_shift - loss_law) < 0.2 * abs(loss_law)
width, slabs = 1.0, 40
mix = (np.arange(slabs) + 0.5) / slabs
slab_speed = speed_si + mix * (speed_mo - speed_si)
slab_z = z_si + mix * (z_mo - z_si)
slab_phase = 2 * np.pi * frequency * (width / slabs) / slab_speed
tau_graded = transmission(slab_phase, [z_si, *slab_z, z_mo])
graded_shift = n_int * np.log(tau_graded / tau)
tau_grain = transmission([], [z_si, 1.05 * z_mo])
grain_shift = n_int * np.log(tau_grain / tau)
plane_spacing = 0.22  # rough spacing of Mo atomic planes
dispersion = (2 * np.pi * frequency / speed_mo * plane_spacing)**2 / 24
other_f = 0.30
log_other = np.log(transmission(phases * other_f / frequency, media(n_int)))
other_error = log_other.std() / np.sqrt(samples)
assert abs(log_other.mean() - log_theory) > 10 * other_error
thermal_f = k * 300 / h / 1e12
decay_length = (2 * d_min + half_waves[0] / 2 + half_waves[1] / 2) / 2 / -np.log(tau)

print(f"Si density, speed: {density_si} g/cm3, {speed_si} km/s")
print(f"Mo density, speed: {density_mo} g/cm3, {speed_mo} km/s")
print(f"Impedance Si, Mo: {z_si:.1f}, {z_mo:.1f} MRayl")
print(f"Frequency: {frequency} THz; interfaces: {n_int}; layers: {n_int - 1}")
print(f"Thickness range Mo: {d_min:.1f} to {d_min + half_waves[0]:.1f} nm")
print(f"Thickness range Si: {d_min:.1f} to {d_min + half_waves[1]:.1f} nm")
print(f"Mean total thickness: {mean_total:.1f} nm")
print(f"Amplitude reflection r, Si to Mo: {r:.4f}")
print(f"Energy reflection rho: {rho:.4f}")
print(f"Energy transmission tau: {tau:.4f}")
print(f"ln tau: {np.log(tau):.4f}")
print(f"4 interfaces, phase-grid mean ln T: {grid_mean:.6f}")
print(f"4 interfaces, 4 ln tau: {4 * np.log(tau):.6f}")
print(f"20 interfaces, 20 ln tau: {log_theory:.3f}")
print(f"Random stacks sampled: {samples}")
print(f"Sampled mean ln T: {log_t.mean():.3f} +/- {log_error:.3f}")
print(f"Typical transmission tau^20: {np.exp(log_theory):.3e}")
print(f"Typical transmission in dB: {10 * log_theory / np.log(10):.1f} dB")
print(f"Energy decay length: {decay_length:.1f} nm")
print(f"Sampled std of ln T: {log_t.std():.3f}")
print(f"Upper bound on std of ln T: {std_bound:.3f}")
print(f"Sampled median ln T: {np.median(log_t):.3f}")
print(f"Variance per interface, sampled: {var_slope:.3f}")
print(f"Variance per interface, 2 Li2(rho): {2 * dilog(rho):.3f}")
print(f"Arithmetic mean T: {mean_t:.5f} +/- {mean_t_error:.5f}")
print(f"Ray-intensity T: {t_ray:.4f}")
print(f"Common phase, mean ln T: {log_common.mean():.3f}")
print(f"Common phase, median ln T: {np.median(log_common):.3f}")
print(f"Share with T > 0.1, common phase: {np.mean(t_common > 0.1):.3f}")
print(f"Share with T > 0.1, independent phases: {np.mean(t_random > 0.1):.4f}")
print(f"Assumed energy mean free path: {free_path:.0f} nm")
print(f"Damping shift of mean ln T, sampled: {loss_shift:.3f}")
print(f"Damping shift, -thickness/free path: {loss_law:.3f}")
print(f"Graded interface {width} nm, shift of 20 ln tau: {graded_shift:.3f}")
print(f"Mo speed +5 %, shift of 20 ln tau: {grain_shift:.3f}")
print(f"Relative lattice dispersion in Mo: {dispersion:.1e}")
print(f"Same stacks at {other_f:.2f} THz, mean ln T: {log_other.mean():.3f}"
      f" +/- {other_error:.3f}")
print(f"Thermal frequency kT/h at 300 K: {thermal_f:.2f} THz")
print("verified")
```

It prints:

```
Si density, speed: 2.3 g/cm3, 8.0 km/s
Mo density, speed: 10.0 g/cm3, 6.4 km/s
Impedance Si, Mo: 18.4, 64.0 MRayl
Frequency: 0.25 THz; interfaces: 20; layers: 19
Thickness range Mo: 5.0 to 17.8 nm
Thickness range Si: 5.0 to 21.0 nm
Mean total thickness: 231.0 nm
Amplitude reflection r, Si to Mo: -0.5534
Energy reflection rho: 0.3062
Energy transmission tau: 0.6938
ln tau: -0.3656
4 interfaces, phase-grid mean ln T: -1.462571
4 interfaces, 4 ln tau: -1.462571
20 interfaces, 20 ln tau: -7.313
Random stacks sampled: 200000
Sampled mean ln T: -7.322 +/- 0.007
Typical transmission tau^20: 6.669e-04
Typical transmission in dB: -31.8 dB
Energy decay length: 33.4 nm
Sampled std of ln T: 3.193
Upper bound on std of ln T: 3.560
Sampled median ln T: -7.303
Variance per interface, sampled: 0.670
Variance per interface, 2 Li2(rho): 0.667
Arithmetic mean T: 0.02520 +/- 0.00021
Ray-intensity T: 0.1017
Common phase, mean ln T: -7.313
Common phase, median ln T: -0.568
Share with T > 0.1, common phase: 0.619
Share with T > 0.1, independent phases: 0.0604
Assumed energy mean free path: 1000 nm
Damping shift of mean ln T, sampled: -0.249
Damping shift, -thickness/free path: -0.231
Graded interface 1.0 nm, shift of 20 ln tau: 0.091
Mo speed +5 %, shift of 20 ln tau: -0.548
Relative lattice dispersion in Mo: 1.2e-04
Same stacks at 0.30 THz, mean ln T: -8.996 +/- 0.008
Thermal frequency kT/h at 300 K: 6.25 THz
verified
```
